**Fourier-peak shift caused by the scattering phase**

The program tests the statement that \(\chi(k)=A(k)\sin[2kR+\varphi(k)]\), with \(\varphi=\varphi_0-2ak\), gives a transform peak at \(R-a\). Here \(k\) is the photoelectron wavenumber, \(R\) the bond length, \(A>0\) the amplitude, \(\varphi\) the scattering phase and \(a\) the path shortening. For round parameters in the regime of GaAs, \(R=2.45\) Å and \(a=0.30\) Å, the computed peak is at 2.150 Å, and removing the phase inside the transform returns it to 2.450 Å. The program asserts both positions, the matching spacing of zeros, and the response to constant and rising phases, other bond lengths and other envelopes. It also asserts that half the weighted least-squares slope of a curved phase predicts the peak within stated tolerances. Numerical s-wave solutions for Gaussian model potentials show a phase shift that falls with \(k\) across the window for a 300 eV deep well, and a slope of opposite sign for a barrier at \(k=8\) Å\(^{-1}\). Among the neglected effects that are sized, the largest is a 5 eV error in the energy origin, which moves the peak by −0.025 Å.

## Verification by program

```python
"""
Result under test: for absorption fine structure
    chi(k) = A(k) sin(2 k R + phi(k)),  phi(k) = phi0 - 2 a k,  A > 0,
the modulus of the Fourier transform over exp(-2 i k r) peaks at r = R - a.
For a curved phase the peak is near R + Cov(k, phi) / (2 Var k), where the
averages are weighted by the envelope of the transformed signal.
Symbols: k photoelectron wavenumber (1/angstrom), R bond length (angstrom),
a path shortening (angstrom), phi scattering phase (rad), sigma2 variance of
the distance (angstrom^2), mfp mean free path (angstrom).
The parameters are round values in the rough regime of Ga K-edge data of GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# hbar^2 / (2 m) in eV angstrom^2
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e20

R, a, phi0 = 2.45, 0.30, 2.0
neighbours, s02, sigma2, mfp = 4, 0.9, 0.004, 8.0
f_height, f_centre, f_width = 0.6, 6.5, 5.0
kmin, kmax, power = 3.0, 13.0, 2
k = np.linspace(kmin, kmax, 2001)
dk = k[1] - k[0]


def hann(lo, hi):
    inside = (k >= lo) & (k <= hi)
    return np.where(inside, np.sin(np.pi * (k - lo) / (hi - lo))**2, 0.0)


window = hann(kmin, kmax)


def backscatter(q):
    return f_height / (1 + ((q - f_centre) / f_width)**2)


def envelope(q, dist=R, number=neighbours, var=sigma2, path=mfp):
    return (number * s02 * backscatter(q) / (q * dist**2)
            * np.exp(-2 * var * q**2 - 2 * dist / path))


def linear_phase(q, short=a, const_phase=phi0):
    return const_phase - 2 * short * q


def modulus(r, signal, n=power, taper=window):
    return abs(np.sum(k**n * taper * signal * np.exp(-2j * k * r)) * dk)


def peak(signal, n=power, taper=window):
    grid = np.arange(1.0, 3.4, 0.02)
    heights = [modulus(r, signal, n, taper) for r in grid]
    r0 = grid[int(np.argmax(heights))]
    best = minimize_scalar(lambda r: -modulus(r, signal, n, taper),
                           bounds=(r0 - 0.03, r0 + 0.03), method="bounded",
                           options={"xatol": 1e-8})
    return best.x


def slope_rule(phase, amplitude, dist=R):
    w = k**power * window * amplitude
    w = w / w.sum()
    dev = k - np.sum(w * k)
    return dist + np.sum(w * dev * phase) / (2 * np.sum(w * dev**2))


# --- main example: peak, zeros, height at the true bond length ---
amp = envelope(k)
phi = linear_phase(k)
chi = amp * np.sin(2 * k * R + phi)
r_peak = peak(chi)
assert abs(r_peak - (R - a)) < 1e-3
height_at_bond = modulus(R, chi) / modulus(r_peak, chi)

i = np.where(chi[:-1] * chi[1:] < 0)[0]
zeros = k[i] - chi[i] * dk / (chi[i + 1] - chi[i])
spacing = np.mean(np.diff(zeros))
r_zeros = np.pi / (2 * spacing)
assert abs(r_zeros - (R - a)) < 1e-3

# --- controls: what moves the peak and what does not ---
r_no_slope = peak(amp * np.sin(2 * k * R + phi0))
assert abs(r_no_slope - R) < 1e-3
a_rising = -0.10
r_rising = peak(amp * np.sin(2 * k * R + linear_phase(k, a_rising)))
assert abs(r_rising - (R - a_rising)) < 1e-3
for other_R in (2.0, 2.9):
    s = envelope(k, other_R) * np.sin(2 * k * other_R + phi)
    assert abs(peak(s) - (other_R - a)) < 1e-3

variants = [peak(amp * np.sin(2 * k * R + linear_phase(k, a, p)))
            for p in (0.0, 1.0, 3.0, 5.0)]
carrier = np.sin(2 * k * R + phi)
variants += [peak(chi, n=1), peak(chi, n=3),
             peak(envelope(k, var=2 * sigma2) * carrier),
             peak(envelope(k, path=k) * carrier),
             peak(chi, taper=hann(4.0, 11.0))]
largest_drift = max(abs(v - (R - a)) for v in variants)
assert largest_drift < 2e-3

# --- cure: remove the phase inside the transform ---
r_corrected = peak(chi * np.exp(-1j * phi))
assert abs(r_corrected - R) < 1e-3

# --- neglected effect: wrong energy origin ---
dE = 5.0
k_true = np.sqrt(k**2 + dE / H2M)
amp_E = envelope(k_true)
phi_E = 2 * (k_true - k) * R + linear_phase(k_true)
r_E = peak(amp_E * np.sin(2 * k_true * R + linear_phase(k_true)))
r_E_rule = slope_rule(phi_E, amp_E)
assert abs(r_E - r_E_rule) < 3e-3

# --- neglected effect: asymmetric distance distribution ---
C3 = 1e-4
phi_C3 = phi - 4 * C3 * k**3 / 3
r_C3 = peak(amp * np.sin(2 * k * R + phi_C3))
r_C3_rule = slope_rule(phi_C3, amp)
assert abs(r_C3 - r_C3_rule) < 2e-3

# --- neglected effect: 1/r^2 and losses vary across the thermal spread ---
nodes, weights = np.polynomial.hermite.hermgauss(40)
chi_avg = np.zeros_like(k)
for x, w in zip(nodes, weights / np.sqrt(np.pi)):
    d = R + np.sqrt(2 * sigma2) * x
    chi_avg += w * envelope(k, d, var=0.0) * np.sin(2 * k * d + phi)
shift_avg = peak(chi_avg) - r_peak
shift_avg_rule = -2 * sigma2 * (1 / R + 1 / mfp)
assert abs(shift_avg - shift_avg_rule) < 5e-4

# --- neglected effect: leakage of the second zinc-blende shell ---
# neighbour distances found from the lattice itself, in units of its edge
fcc = np.array([(x, y, z) for x in range(-2, 3) for y in range(-2, 3)
                for z in range(-2, 3) if (x + y + z) % 2 == 0]) / 2
d_same = np.linalg.norm(fcc, axis=1)
d_other = np.linalg.norm(fcc + 0.25, axis=1)
first, second = d_other.min(), d_same[d_same > 0.01].min()
assert np.sum(np.isclose(d_other, first)) == neighbours
n_second = int(np.sum(np.isclose(d_same, second)))
R2 = R * second / first
assert abs(R2 - R * np.sqrt(8 / 3)) < 1e-9
sigma2_second = 0.010
chi_second = (envelope(k, R2, n_second, sigma2_second)
              * np.sin(2 * k * R2 + phi))
shift_second = peak(chi + chi_second) - r_peak
assert abs(shift_second) < 0.02

# --- mechanism: radial Schroedinger equation with a Gaussian well ---
well_eV, barrier_eV, well_width = 300.0, 60.0, 0.5


def s_wave_phase(depth_eV):
    """Numerov solution for all k at once; positive depth attracts."""
    h, steps, gap = 0.0025, 1200, 20
    r = h * np.arange(steps + 1)
    U = depth_eV / H2M * np.exp(-(r / well_width)**2)
    old, now = np.zeros_like(k), np.full_like(k, h)
    for j in range(1, steps):
        g0, g1, g2 = k**2 + U[j - 1], k**2 + U[j], k**2 + U[j + 1]
        new = ((2 * now * (1 - 5 * h**2 * g1 / 12)
                - old * (1 + h**2 * g0 / 12)) / (1 + h**2 * g2 / 12))
        old, now = now, new
        if j + 1 == steps - gap:
            u1, r1 = now.copy(), r[j + 1]
    u2, r2 = now, r[steps]
    top = u2 * np.sin(k * r1) - u1 * np.sin(k * r2)
    bottom = u1 * np.cos(k * r2) - u2 * np.cos(k * r1)
    return 0.5 * np.unwrap(2 * np.arctan(top / bottom))


def path_gain(q, depth_eV):
    """Semiclassical estimate of -d(delta)/dk for an s wave."""
    return quad(lambda r: 1 - q / np.sqrt(
        q**2 + depth_eV / H2M * np.exp(-(r / well_width)**2)), 0, 3)[0]


delta = s_wave_phase(well_eV)
slope = np.gradient(delta, dk)
slope_barrier = np.gradient(s_wave_phase(-barrier_eV), dk)
k_mid = 8.0
mid = int(np.argmin(abs(k - k_mid)))
gain_well = path_gain(k[mid], well_eV)
gain_barrier = path_gain(k[mid], -barrier_eV)
assert np.all(slope < 0)
assert slope_barrier[mid] > 0
assert abs(-slope[mid] / gain_well - 1) < 0.03
assert abs(-slope_barrier[mid] / gain_barrier - 1) < 0.03
phi_wells = 4 * delta
r_wells = peak(amp * np.sin(2 * k * R + phi_wells))
r_wells_rule = slope_rule(phi_wells, amp)
assert r_wells < R
assert abs(r_wells - r_wells_rule) < 0.01


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (round model values)")
show("bond length R", R, "angstrom", 2)
show("path shortening a", a, "angstrom", 2)
show("constant phase phi0", phi0, "rad", 1)
print(f"neighbours: {neighbours}; S0^2: {s02}; k power: {power}")
show("distance variance", sigma2, "angstrom^2", 3)
show("mean free path", mfp, "angstrom", 1)
print(f"amplitude height, centre, width: {f_height} angstrom, "
      f"{f_centre} 1/angstrom, {f_width} 1/angstrom")
print(f"Hann window: {kmin} to {kmax} 1/angstrom")
print("MAIN RESULT")
show("phase at lower window edge", phi[0], "rad", 2)
show("phase at upper window edge", phi[-1], "rad", 2)
show("transform peak", r_peak, "angstrom")
show("transform peak", r_peak / 10, "nm")
show("peak minus bond length", r_peak - R, "angstrom")
show("relative error if read as bond", 100 * (r_peak / R - 1), "%", 1)
show("mean spacing of zeros", spacing, "1/angstrom")
show("distance from zero spacing", r_zeros, "angstrom")
show("height at true R / peak height", height_at_bond, "(ratio)", 3)
show("distance scale pi/(2 (kmax - kmin))", np.pi / (2 * (kmax - kmin)), "angstrom", 3)
show("phase-corrected peak", r_corrected, "angstrom")
show("phase-corrected peak", r_corrected / 10, "nm")
print("CONTROLS")
show("peak with constant phase", r_no_slope, "angstrom")
show("peak with rising phase, a = %.2f" % a_rising, r_rising, "angstrom")
show("largest drift, other phi0/envelopes", largest_drift, "angstrom", 5)
print("NEGLECTED EFFECTS (change of peak)")
show("assumed energy-origin error", dE, "eV", 1)
show("energy origin: direct", r_E - r_peak, "angstrom")
show("energy origin: slope rule", r_E_rule - (R - a), "angstrom")
show("assumed third cumulant", C3, "angstrom^3", 5)
show("third cumulant: direct", r_C3 - r_peak, "angstrom")
show("third cumulant: slope rule", r_C3_rule - (R - a), "angstrom")
show("thermal weighting: direct", shift_avg, "angstrom")
show("thermal weighting: formula", shift_avg_rule, "angstrom")
print(f"second shell: {n_second} atoms at {R2:.3f} angstrom, "
      f"variance {sigma2_second:.3f} angstrom^2")
show("second-shell leakage", shift_second, "angstrom", 5)
print("MECHANISM (Gaussian model wells, not GaAs potentials)")
print(f"well depth {well_eV:.0f} eV, barrier height {barrier_eV:.0f} eV, "
      f"width {well_width} angstrom")
for q in (4.0, 8.0, 12.0):
    j = int(np.argmin(abs(k - q)))
    show(f"-d(delta)/dk of well at k = {q:.0f} 1/angstrom",
         -slope[j], "angstrom")
show("semiclassical value, well, k = 8", gain_well, "angstrom")
show("-d(delta)/dk of barrier, k = 8", -slope_barrier[mid], "angstrom")
show("semiclassical value, barrier, k = 8", gain_barrier, "angstrom")
show("peak with curved test phase: direct", r_wells, "angstrom")
show("peak with curved test phase: slope rule", r_wells_rule, "angstrom")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (round model values)
bond length R: 2.45 angstrom
path shortening a: 0.30 angstrom
constant phase phi0: 2.0 rad
neighbours: 4; S0^2: 0.9; k power: 2
distance variance: 0.004 angstrom^2
mean free path: 8.0 angstrom
amplitude height, centre, width: 0.6 angstrom, 6.5 1/angstrom, 5.0 1/angstrom
Hann window: 3.0 to 13.0 1/angstrom
MAIN RESULT
phase at lower window edge: 0.20 rad
phase at upper window edge: -5.80 rad
transform peak: 2.1500 angstrom
transform peak: 0.2150 nm
peak minus bond length: -0.3000 angstrom
relative error if read as bond: -12.2 %
mean spacing of zeros: 0.7306 1/angstrom
distance from zero spacing: 2.1500 angstrom
height at true R / peak height: 0.608 (ratio)
distance scale pi/(2 (kmax - kmin)): 0.157 angstrom
phase-corrected peak: 2.4500 angstrom
phase-corrected peak: 0.2450 nm
CONTROLS
peak with constant phase: 2.4500 angstrom
peak with rising phase, a = -0.10: 2.5500 angstrom
largest drift, other phi0/envelopes: 0.00007 angstrom
NEGLECTED EFFECTS (change of peak)
assumed energy-origin error: 5.0 eV
energy origin: direct: -0.0254 angstrom
energy origin: slope rule: -0.0254 angstrom
assumed third cumulant: 0.00010 angstrom^3
third cumulant: direct: -0.0128 angstrom
third cumulant: slope rule: -0.0128 angstrom
thermal weighting: direct: -0.0043 angstrom
thermal weighting: formula: -0.0043 angstrom
second shell: 12 atoms at 4.001 angstrom, variance 0.010 angstrom^2
second-shell leakage: -0.00049 angstrom
MECHANISM (Gaussian model wells, not GaAs potentials)
well depth 300 eV, barrier height 60 eV, width 0.5 angstrom
-d(delta)/dk of well at k = 4 1/angstrom: 0.3851 angstrom
-d(delta)/dk of well at k = 8 1/angstrom: 0.1719 angstrom
-d(delta)/dk of well at k = 12 1/angstrom: 0.0951 angstrom
semiclassical value, well, k = 8: 0.1731 angstrom
-d(delta)/dk of barrier, k = 8: -0.0627 angstrom
semiclassical value, barrier, k = 8: -0.0631 angstrom
peak with curved test phase: direct: 2.0812 angstrom
peak with curved test phase: slope rule: 2.0801 angstrom
ALL CHECKS PASSED
```
